# Auger Decay of a Dense Electron-Hole Plasma in Silicon: test program

```python
"""Auger decay of an electron-hole plasma: dn/dt = -C n^3.
Result under test: n(t) = n0/sqrt(1 + 2 C n0^2 t), t_half = 3/(2 C n0^2).
n: pair density, n0: its initial value, C: total Auger coefficient.
Scaled density x = n/n0; times in ps, lengths in nm, energies in eV.
Silicon parameters below are rough typical values, not fitted data.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.special import erfcx

n0 = 1e21             # cm^-3
C = 3.8e-31           # cm^6/s
C_eeh = 2.8e-31       # cm^6/s, two electrons and one hole
C_ehh = 1.0e-31       # cm^6/s, one electron and two holes
k = C * n0**2 * 1e-12  # initial loss rate per pair, 1/ps


def time_to_reach(rate, fraction, span):
    """Integrate dx/dt = rate(x) from x = 1 until x = fraction."""
    def crossing(t, y):
        return y[0] - fraction
    crossing.terminal = True
    sol = solve_ivp(lambda t, y: [rate(y[0])], (0, span), [1.0],
                    method="DOP853", events=crossing,
                    rtol=1e-10, atol=1e-12)
    return sol.t_events[0][0]


def density(t):
    return n0 / np.sqrt(1 + 2 * k * t)


# Symbolic check of the solution and its initial value
ts, Cs, ns = sp.symbols("t C n0", positive=True)
solution = ns / sp.sqrt(1 + 2 * Cs * ns**2 * ts)
assert sp.simplify(sp.diff(solution, ts) + Cs * solution**3) == 0
assert solution.subs(ts, 0) == ns

# Direct integration of the rate equation
times = np.array([1.0, 2.0, 4.0, 10.0, 20.0])
direct = solve_ivp(lambda t, y: -k * y**3, (0, 20), [1.0],
                   t_eval=times, rtol=1e-10, atol=1e-12)
assert np.allclose(n0 * direct.y[0], density(times), rtol=1e-7)

t_half = 3 / (2 * C * n0**2) * 1e12
t_half_direct = time_to_reach(lambda x: -k * x**3, 0.5, 50)
t_quarter = time_to_reach(lambda x: -k * x**3, 0.25, 100)
second_halving = t_quarter - t_half_direct
assert abs(t_half_direct / t_half - 1) < 1e-6
assert abs(second_halving / t_half - 4) < 1e-5
assert abs(t_half - 4) < 0.1
t_half_dilute = time_to_reach(lambda x: -k / 100 * x**3, 0.5, 5000)
assert abs(t_half_dilute / t_half - 100) < 1e-4
t_exponential = np.log(2) / k
assert t_exponential < t_half

# The same half-time from a calculation in atomic units
bohr_cm = const.physical_constants["Bohr radius"][0] * 100
au_time = const.physical_constants["atomic unit of time"][0]
n_au = n0 * bohr_cm**3
C_au = C * au_time / bohr_cm**6
t_half_au = quad(lambda n: 1 / (C_au * n**3), n_au / 2, n_au,
                 epsabs=0, epsrel=1e-10)[0]
assert abs(t_half_au * au_time * 1e12 / t_half - 1) < 1e-8


# Separate electron and hole densities, with optional acceptor doping
def two_carrier_rate(x, acceptors):
    n, p = n0 * x, n0 * x + acceptors
    return -(C_eeh * n**2 * p + C_ehh * n * p**2) / n0 * 1e-12


t_two = time_to_reach(lambda x: two_carrier_rate(x, 0), 0.5, 50)
assert abs(t_two / t_half - 1) < 1e-6
N_A = 1e20            # cm^-3
t_doped = time_to_reach(lambda x: two_carrier_rate(x, N_A), 0.5, 50)
t_doped_quad = quad(lambda x: -1 / two_carrier_rate(x, N_A), 0.5, 1)[0]
assert abs(t_doped / t_doped_quad - 1) < 1e-6
assert t_doped < t_half

# Rough saturation of the Auger rate by screening
tau_s = 6.0           # ps, shortest Auger lifetime
t_screened = t_half + tau_s * np.log(2)
t_screened_direct = time_to_reach(
    lambda x: -x / (tau_s + 1 / (k * x**2)), 0.5, 100)
assert abs(t_screened_direct / t_screened - 1) < 1e-6

# Diffusion away from the surface, initial profile exp(-z/depth)
D_cm = 18.0           # cm^2/s, ambipolar diffusion coefficient
D = D_cm * 1e14 / 1e12  # nm^2/ps
depth = 1000.0        # nm


def surface_decay(loss, mesh, t_end):
    z = np.arange(0, 5 * depth + mesh / 2, mesh)

    def rhs(t, x):
        change = np.empty_like(x)
        change[1:-1] = x[2:] - 2 * x[1:-1] + x[:-2]
        change[0] = 2 * (x[1] - x[0])
        change[-1] = 2 * (x[-2] - x[-1])
        return D * change / mesh**2 - loss * x**3

    def half(t, x):
        return x[0] - 0.5
    return solve_ivp(rhs, (0, t_end), np.exp(-z / depth),
                     method="LSODA", lband=1, uband=1, events=half,
                     rtol=1e-8, atol=1e-10)


pure = surface_decay(0.0, 10.0, 4.0).y[0, -1]
assert abs(pure - erfcx(np.sqrt(D * 4.0) / depth)) < 5e-4
t_diff_coarse = surface_decay(k, 10.0, 6.0).t_events[0][0]
t_diff = surface_decay(k, 5.0, 6.0).t_events[0][0]
mesh_shift = abs(t_diff - t_diff_coarse)
assert mesh_shift < 0.01
assert t_diff < t_half

# Loss during a flat pulse that would create n0 without recombination
pulse = 0.1           # ps
filled = solve_ivp(lambda t, y: 1 / pulse - k * y**3, (0, pulse), [0.0],
                   rtol=1e-10, atol=1e-12).y[0, -1]
pulse_loss = 1 - filled
assert abs(pulse_loss / (k * pulse / 4) - 1) < 0.05

# Radiative recombination compared with Auger recombination
B = 5e-15             # cm^3/s
radiative_ratio = B * n0 / (C * n0**2)
assert radiative_ratio < 1e-3

# Electron Fermi energy, six ellipsoidal valleys, atomic units inside
m_l, m_t = 0.92, 0.19  # electron masses
m_d = (m_l * m_t**2)**(1 / 3)
E_F = (3 * np.pi**2 * n_au / 6)**(2 / 3) / (2 * m_d)
box = 1200.0          # bohr, side of the box used for counting states
q = 2 * np.pi / box * np.arange(-40, 41)
kx, ky, kz = np.meshgrid(q, q, q, indexing="ij")
energy = (kx**2 + ky**2) / (2 * m_t) + kz**2 / (2 * m_l)
counted_density = 12 * np.count_nonzero(energy <= E_F) / box**3
assert abs(counted_density / n_au - 1) < 0.02
hartree = const.physical_constants["Hartree energy in eV"][0]
E_F_eV = E_F * hartree
T = 300.0             # K
kT = const.k * T / const.e
assert E_F_eV > 5 * kT

# Energy balance per initial pair: carrier excess and lattice heat.
# Simple model: one photon per pair, and the excess relaxes to zero.
# Band filling and gap narrowing are left out.
gap = 1.12            # eV
wavelength = 532.0    # nm
photon = const.h * const.c / (wavelength * 1e-9) / const.e
tau_cool = 0.5        # ps, carrier-to-lattice energy relaxation
heat_capacity = 1.66  # J/(cm^3 K)


def energy_flow(t, y):
    x, excess, lattice = y
    gain = gap * k * x**3
    return [-k * x**3, gain - excess / tau_cool, excess / tau_cool]


end = solve_ivp(energy_flow, (0, t_half), [1.0, photon - gap, 0.0],
                rtol=1e-10, atol=1e-12).y[:, -1]
retained = quad(lambda s: gap * k * (density(s) / n0)**3
                * np.exp(-(t_half - s) / tau_cool), 0, t_half)[0]
retained += (photon - gap) * np.exp(-t_half / tau_cool)
assert abs(end[1] - retained) < 1e-7
assert abs(end[2] - (photon - gap / 2 - retained)) < 1e-7
excess_per_pair = end[1] / end[0]
lattice_rise = end[2] * const.e * n0 / heat_capacity

print(f"Initial pair density: {n0:.1e} cm^-3")
print(f"Auger coefficient C: {C:.1e} cm^6/s")
print(f"Part with two electrons: {C_eeh:.1e} cm^6/s")
print(f"Part with two holes: {C_ehh:.1e} cm^6/s")
print(f"Initial loss rate per pair: {k:.3f} 1/ps")
print(f"Initial lifetime 1/(C n0^2): {1 / k:.3f} ps")
print(f"Half-time, formula: {t_half:.3f} ps")
print(f"Half-time, direct integration: {t_half_direct:.3f} ps")
print(f"Half-time in atomic units: {t_half_au:.4e} a.u.")
print(f"Wrong exponential half-time: {t_exponential:.3f} ps")
print(f"Duration of second halving: {second_halving:.2f} ps")
print(f"Total time to one quarter: {t_quarter:.2f} ps")
print(f"Half-time from 1e20 cm^-3: {t_half_dilute:.1f} ps")
for t in times:
    print(f"Density at {t:.0f} ps: {density(t):.3e} cm^-3")
print(f"Rough screening-limited lifetime: {tau_s:.1f} ps")
print(f"Half-time with screening limit: {t_screened:.2f} ps")
print(f"Acceptor density: {N_A:.1e} cm^-3")
print(f"Half-time with acceptors: {t_doped:.2f} ps")
print(f"Rough ambipolar diffusion coefficient: {D_cm:.0f} cm^2/s")
print(f"Excitation depth: {depth:.0f} nm")
print(f"Diffusion length in one half-time: {np.sqrt(D*t_half):.0f} nm")
print(f"Surface half-time with diffusion: {t_diff:.3f} ps")
print(f"Shift from 10 nm to 5 nm mesh: {mesh_shift:.1e} ps")
print(f"Pulse length: {pulse:.1f} ps")
print(f"Density lost during pulse: {100 * pulse_loss:.2f} percent")
print(f"Rough radiative coefficient: {B:.1e} cm^3/s")
print(f"Radiative/Auger rate at start: {radiative_ratio:.1e} (no unit)")
print(f"Longitudinal electron mass: {m_l:.2f} electron masses")
print(f"Transverse electron mass: {m_t:.2f} electron masses")
print(f"Electron Fermi energy at n0, parabolic bands: {E_F_eV:.3f} eV")
print(f"Starting lattice temperature: {T:.0f} K")
print(f"Thermal energy kT: {kT:.4f} eV")
print(f"Rough band gap: {gap:.2f} eV")
print(f"Laser wavelength: {wavelength:.0f} nm")
print(f"Photon energy: {photon:.3f} eV")
print(f"Rough carrier cooling time: {tau_cool:.1f} ps")
print(f"Cooling-lag energy per pair at half-time: {excess_per_pair:.3f} eV")
print(f"Rough heat capacity: {heat_capacity:.2f} J/(cm^3 K)")
print(f"Lattice heating by half-time, fixed heat capacity: {lattice_rise:.0f} K")
print("success")
```

Printed output:

```
Initial pair density: 1.0e+21 cm^-3
Auger coefficient C: 3.8e-31 cm^6/s
Part with two electrons: 2.8e-31 cm^6/s
Part with two holes: 1.0e-31 cm^6/s
Initial loss rate per pair: 0.380 1/ps
Initial lifetime 1/(C n0^2): 2.632 ps
Half-time, formula: 3.947 ps
Half-time, direct integration: 3.947 ps
Half-time in atomic units: 1.6319e+05 a.u.
Wrong exponential half-time: 1.824 ps
Duration of second halving: 15.79 ps
Total time to one quarter: 19.74 ps
Half-time from 1e20 cm^-3: 394.7 ps
Density at 1 ps: 7.538e+20 cm^-3
Density at 2 ps: 6.299e+20 cm^-3
Density at 4 ps: 4.975e+20 cm^-3
Density at 10 ps: 3.410e+20 cm^-3
Density at 20 ps: 2.485e+20 cm^-3
Rough screening-limited lifetime: 6.0 ps
Half-time with screening limit: 8.11 ps
Acceptor density: 1.0e+20 cm^-3
Half-time with acceptors: 3.28 ps
Rough ambipolar diffusion coefficient: 18 cm^2/s
Excitation depth: 1000 nm
Diffusion length in one half-time: 84 nm
Surface half-time with diffusion: 3.682 ps
Shift from 10 nm to 5 nm mesh: 1.9e-04 ps
Pulse length: 0.1 ps
Density lost during pulse: 0.93 percent
Rough radiative coefficient: 5.0e-15 cm^3/s
Radiative/Auger rate at start: 1.3e-05 (no unit)
Longitudinal electron mass: 0.92 electron masses
Transverse electron mass: 0.19 electron masses
Electron Fermi energy at n0, parabolic bands: 0.344 eV
Starting lattice temperature: 300 K
Thermal energy kT: 0.0259 eV
Rough band gap: 1.12 eV
Laser wavelength: 532 nm
Photon energy: 2.331 eV
Rough carrier cooling time: 0.5 ps
Cooling-lag energy per pair at half-time: 0.064 eV
Rough heat capacity: 1.66 J/(cm^3 K)
Lattice heating by half-time, fixed heat capacity: 168 K
success
```
